# Desorption Barrier and Adsorption Energy in Activated Adsorption: verification in Python

```python
"""
Result under test: the desorption barrier is E_d = Q + E_a when adsorption is
activated, and E_d = Q only if no point of the path lies above the gas level.
Q   : adsorption energy (depth of the well below the gas level), eV
E_a : height of the barrier top above the gas level, eV
nu  : vibration frequency in the well; z : path coordinate, angstrom
Model curve: V = k [b y - (1+b) y^2/2 + y^3/3], y = exp(-a z),
with its minimum at y = 1 and its barrier top at y = b.
Internal units: eV, angstrom, femtosecond. Example: H2 on Si(100), rough values.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import (quad, solve_ivp, trapezoid, cumulative_trapezoid)
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KB = c.k / c.e                                  # eV/K
HBAR = c.hbar / c.e * 1e15                      # eV fs
MASS_KG = 2 * 1.008 * c.atomic_mass
MASS = MASS_KG * 1e10 / c.e                     # eV fs^2 / angstrom^2

Q, EA, NU, T = 1.9, 0.6, 5.0e13, 900.0
LATTICE = 5.43                                  # Si lattice constant, angstrom
AREA = (LATTICE * 1e-10) ** 2                   # one dimer of Si(100), m^2
kT = KB * T


class Curve:
    """Potential with chosen well depth, barrier height and well frequency."""
    def __init__(self, depth, barrier):
        self.depth, self.barrier = depth, barrier
        if barrier > 0:
            self.b = brentq(lambda y: y*y*(3-y)/(1-3*y) - barrier/depth,
                            1e-9, 1/3 - 1e-9)
        else:
            self.b = 0.0
        self.k = 6 * depth / (1 - 3 * self.b)
        omega = 2 * np.pi * NU * 1e-15
        self.a = np.sqrt(MASS * omega**2 / (self.k * (1 - self.b)))
        self.top = -np.log(self.b) / self.a if barrier > 0 else 12.0

    def V(self, z):
        y = np.exp(-self.a * z)
        return self.k * (self.b*y - (1+self.b)*y*y/2 + y**3/3)

    def well_integral(self, temp):
        """Integral of exp[-(V + depth)/kT] over the well, angstrom."""
        temp = np.atleast_1d(temp)
        z = np.linspace(-1.0, self.top, 1501 if self.barrier > 0 else 6001)
        w = np.exp(-(self.V(z) + self.depth)[None, :] / (KB*temp[:, None]))
        return trapezoid(w, z, axis=1)

    def k_des(self, temp):
        """One-way thermal flux through the top per bound molecule, 1/s."""
        temp = np.atleast_1d(temp)
        speed = np.sqrt(KB * temp / (2 * np.pi * MASS))
        boltz = np.exp(-(self.V(self.top) + self.depth) / (KB * temp))
        return 1e15 * speed * boltz / self.well_integral(temp)

    def p_half(self, temp):
        """Half-coverage pressure from equilibrium statistics only, Pa."""
        length = self.well_integral(temp)[0] * 1e-10
        return c.k * temp / (AREA * length) * np.exp(-self.depth/(KB*temp))


act = Curve(Q, EA)
free = Curve(Q, 0.0)

# The curve has the intended heights.
zz = np.linspace(-1, 12, 130001)
assert abs(act.V(zz).min() + Q) < 1e-5
assert abs(act.V(zz[zz > 0.5]).max() - EA) < 1e-5
assert free.V(zz[zz > 0.5]).max() < 1e-9


# Mechanics: who escapes and who gets in.
def fly(V, z0, kinetic, direction, time=800.0):
    h = 1e-4
    rhs = lambda t, s: [s[1], -(V(s[0]+h) - V(s[0]-h)) / (2*h*MASS)]
    v0 = direction * np.sqrt(2 * kinetic / MASS)
    s = solve_ivp(rhs, (0, time), [z0, v0], rtol=1e-8, atol=1e-9, max_step=5)
    return s.y[0], 0.5 * MASS * s.y[1, -1]**2


E_trapped, E_escape = Q + 0.5 * EA, Q + 1.1 * EA
E_reflected, E_enters = 0.8 * EA, 1.1 * EA
path, _ = fly(act.V, 0.0, E_trapped, +1)
assert path.max() < act.top
path, exit_energy = fly(act.V, 0.0, E_escape, +1)
assert path[-1] > 20 and abs(exit_energy - (E_escape - Q)) < 2e-3
path, _ = fly(act.V, 12.0, E_reflected, -1)
assert path.min() > act.top and path[-1] > 12
path, _ = fly(act.V, 12.0, E_enters, -1)
assert path.min() < 0

# A hump below the gas level does not raise the energy needed to leave.
hump = lambda z: free.V(z) + 0.25 * np.exp(-((z - 1.0) / 0.12)**2)
zh = np.linspace(0.9, 1.2, 3001)
hump_top = hump(zh).max()
assert hump(1.3) < hump_top < 0 and hump(0.8) < hump_top
path, _ = fly(hump, 0.0, Q - 0.03, +1)
assert 1.3 < path.max() < 5
path, _ = fly(hump, 0.0, Q + 0.03, +1)
assert path[-1] > 5

# Desorption rate: flux definition against the harmonic formula.
rate_flux = act.k_des(T)[0]
rate_formula = NU * np.exp(-(Q + EA) / kT)
rate_wrong = NU * np.exp(-Q / kT)
assert abs(rate_flux / rate_formula - 1) < 0.03      # anharmonic well
assert abs(free.k_des(T)[0] / rate_wrong - 1) < 0.04
dT = 1.0


def slope_energy(f):
    return kT * T * (np.log(f(T+dT)) - np.log(f(T-dT))) / (2 * dT)


E_arrhenius = slope_energy(lambda t: act.k_des(t)[0])
assert abs(E_arrhenius - (Q + EA)) < 0.004

# Fraction of the incoming flux that can pass the barrier.
sigma = np.sqrt(kT / MASS)
v_min = np.sqrt(2 * EA / MASS) / sigma
flux = lambda v: v * np.exp(-v * v / 2)
stick = quad(flux, v_min, v_min + 12)[0] / quad(flux, 0, 12)[0]
assert abs(stick / np.exp(-EA / kT) - 1) < 1e-6

# Equilibrium statistics against the balance of the two rates.
hit_per_pa = AREA / np.sqrt(2 * np.pi * MASS_KG * c.k * T)
p_stat = act.p_half(T)
p_kinetic = rate_formula / (hit_per_pa * np.exp(-EA / kT))
assert abs(p_stat / p_kinetic - 1) < 0.03
assert abs(free.p_half(T) / p_stat - 1) < 0.03       # barrier cancels
q_iso = slope_energy(act.p_half)
assert abs(q_iso - (Q + kT / 2)) < 0.004
p_misread = Curve(Q + EA, 0.0).p_half(T)
assert abs(p_stat / p_misread / np.exp(EA / kT) - 1) < 0.04

# Simulated heating experiment, starting from a full layer.
temps = np.arange(650.0, 1050.0, 0.1)
rates = act.k_des(temps)
betas, peaks = np.array([1.0, 3.0, 10.0]), []
for beta in betas:
    theta = np.exp(-cumulative_trapezoid(rates / beta, temps, initial=0))
    signal = rates * theta
    i = int(np.argmax(signal))
    lo, mid, hi = signal[i-1:i+2]
    peaks.append(temps[i] + 0.05 * (lo - hi) / (lo - 2*mid + hi))
peaks = np.array(peaks)
E_peaks = -KB * np.polyfit(1/peaks, np.log(betas/peaks**2), 1)[0]
assert abs(E_peaks - (Q + EA)) < 0.01

# Temperatures for a mean lifetime of one second.
T_one = brentq(lambda t: np.log(act.k_des(t)[0]), 600, 1300)
T_formula = (Q + EA) / (KB * np.log(NU))
T_wrong = Q / (KB * np.log(NU))
T_prefactor = (Q + EA) / (KB * np.log(30 * NU))
assert abs(T_one - T_formula) < 2

# Neglected effect: quantized motion in the well.
zg = np.linspace(-0.8, act.top, 1500)
dz = zg[1] - zg[0]
kin = HBAR**2 / (2 * MASS * dz**2)
levels = eigh_tridiagonal(act.V(zg) + 2*kin, -kin*np.ones(len(zg)-1),
                          eigvals_only=True)
q_quantum = np.exp(-(levels + Q) / kT).sum()
q_classic = (act.well_integral(T)[0] * np.sqrt(2*np.pi*MASS*kT)
             / (2 * np.pi * HBAR))
well_factor = q_classic / q_quantum
quantum = c.h * NU / c.e
u = quantum / kT
assert abs(well_factor / (np.sinh(u/2) / (u/2)) - 1) < 0.05

# Neglected effect: tunnelling through a parabolic top.
h = 1e-3
curv = (act.V(act.top+h) - 2*act.V(act.top) + act.V(act.top-h)) / h**2
hw_top = HBAR * np.sqrt(-curv / MASS)
pass_prob = lambda e: 1 / (1 + np.exp(-2 * np.pi * e / hw_top))
tunnel = quad(lambda e: pass_prob(e) * np.exp(-e/kT) / kT, -EA, 30*kT,
              points=[0.0], limit=200)[0]
ut = hw_top / kT
assert abs(tunnel / ((ut/2) / np.sin(ut/2)) - 1) < 0.01

# Neglected effect: rotation of the gas and the true surface vibrations.
STRETCH, BEND, BOND = 0.26, 0.08, 0.74          # eV, eV, angstrom (rough)
inertia = MASS / 4 * BOND**2
B_rot = HBAR**2 / (2 * inertia)
J = np.arange(0, 60)
spin = np.where(J % 2 == 0, 0.25, 0.75)
q_rot = (spin * (2*J+1) * np.exp(-B_rot * J * (J+1) / kT)).sum()
assert abs(q_rot / (kT / (2 * B_rot)) - 1) < 0.1
q_modes = (1-np.exp(-STRETCH/kT))**-2 * (1-np.exp(-BEND/kT))**-4
wave = c.h / np.sqrt(2 * np.pi * MASS_KG * c.k * T)
q_model = kT / quantum * AREA / wave**2
pressure_factor = q_model * q_rot / q_modes

# Neglected effect: readsorption from the vacuum background.
P_BACK = 1e-8                                   # Torr
readsorb = hit_per_pa * stick * P_BACK * c.torr
assert readsorb < 0.01 * rate_flux

print(f"Adsorption energy Q: {Q:.2f} eV")
print(f"Adsorption barrier E_a: {EA:.2f} eV")
print(f"Desorption barrier Q + E_a: {Q + EA:.2f} eV")
print(f"Desorption barrier, main result: {(Q+EA)*c.e*c.N_A/1e3:.0f} kJ/mol")
print(f"Well frequency nu: {NU:.1e} 1/s")
print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"Si lattice constant: {LATTICE:.2f} angstrom")
print(f"Area per dimer site: {AREA*1e18:.3f} nm^2")
print(f"Barrier distance from well: {act.top/10:.3f} nm")
print(f"Trapped trajectory, energy above well: {E_trapped:.2f} eV")
print(f"Escaping trajectory, energy above well: {E_escape:.2f} eV")
print(f"Its kinetic energy far away: {exit_energy:.3f} eV")
print(f"Reflected incoming energy: {E_reflected:.2f} eV")
print(f"Entering incoming energy: {E_enters:.2f} eV")
print(f"Inner hump top relative to gas: {hump_top:.3f} eV")
print(f"Desorption rate, flux integral: {rate_flux:.3f} 1/s")
print(f"Desorption rate, harmonic formula: {rate_formula:.3f} 1/s")
print(f"Wrong rate with Q alone: {rate_wrong:.3e} 1/s")
print(f"Mean lifetime, harmonic formula: {1/rate_formula:.2f} s")
print(f"Wrong mean lifetime: {1e3/rate_wrong:.3f} ms")
print(f"Error factor exp(E_a/kT): {np.exp(EA/kT):.0f}")
print(f"Arrhenius energy of desorption: {E_arrhenius:.3f} eV")
print(f"Sticking probability in model: {stick:.2e}")
print(f"Half-coverage pressure, statistics: {p_stat/c.torr:.2e} Torr")
print(f"Half-coverage pressure, rates: {p_kinetic/c.torr:.2e} Torr")
print(f"Same, barrierless curve: {free.p_half(T)/c.torr:.2e} Torr")
print(f"Same, E_d misread as Q: {p_misread/c.torr:.2e} Torr")
print(f"Isosteric heat from pressures: {q_iso:.3f} eV")
print(f"Q + kT/2: {Q + kT/2:.3f} eV")
for beta, peak in zip(betas, peaks):
    print(f"Desorption peak at {beta:.0f} K/s: {peak:.1f} K")
print(f"Energy from peak shifts: {E_peaks:.3f} eV")
print(f"Temperature for 1 s lifetime, flux: {T_one:.0f} K")
print(f"Temperature for 1 s lifetime, formula: {T_formula:.0f} K")
print(f"Wrong temperature with Q alone: {T_wrong:.0f} K")
print(f"Temperature if prefactor is 30 times larger: {T_prefactor:.0f} K")
print(f"Rate factor for 0.1 eV barrier error: {np.exp(0.1/kT):.2f}")
print(f"Vibration quantum in well: {quantum:.3f} eV")
print(f"Rate factor from quantized well: {well_factor:.2f}")
print(f"Barrier-top quantum: {hw_top:.3f} eV")
print(f"Rate factor from tunnelling: {tunnel:.3f}")
print(f"Background pressure: {P_BACK:.0e} Torr")
print(f"Readsorption rate per empty site: {readsorb:.1e} 1/s")
print(f"Rough Si-H stretch and bend: {STRETCH:.2f}, {BEND:.2f} eV")
print(f"Rough H2 bond length: {BOND/10:.3f} nm")
print(f"H2 rotational partition function: {q_rot:.2f}")
print(f"Pressure factor from neglected modes: {pressure_factor:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Adsorption energy Q: 1.90 eV
Adsorption barrier E_a: 0.60 eV
Desorption barrier Q + E_a: 2.50 eV
Desorption barrier, main result: 241 kJ/mol
Well frequency nu: 5.0e+13 1/s
Temperature: 900 K; kT: 0.0776 eV
Si lattice constant: 5.43 angstrom
Area per dimer site: 0.295 nm^2
Barrier distance from well: 0.169 nm
Trapped trajectory, energy above well: 2.20 eV
Escaping trajectory, energy above well: 2.56 eV
Its kinetic energy far away: 0.660 eV
Reflected incoming energy: 0.48 eV
Entering incoming energy: 0.66 eV
Inner hump top relative to gas: -0.061 eV
Desorption rate, flux integral: 0.495 1/s
Desorption rate, harmonic formula: 0.501 1/s
Wrong rate with Q alone: 1.147e+03 1/s
Mean lifetime, harmonic formula: 2.00 s
Wrong mean lifetime: 0.872 ms
Error factor exp(E_a/kT): 2290
Arrhenius energy of desorption: 2.499 eV
Sticking probability in model: 4.37e-04
Half-coverage pressure, statistics: 4.66e-04 Torr
Half-coverage pressure, rates: 4.72e-04 Torr
Same, barrierless curve: 4.62e-04 Torr
Same, E_d misread as Q: 2.03e-07 Torr
Isosteric heat from pressures: 1.938 eV
Q + kT/2: 1.939 eV
Desorption peak at 1 K/s: 835.7 K
Desorption peak at 3 K/s: 861.5 K
Desorption peak at 10 K/s: 891.6 K
Energy from peak shifts: 2.499 eV
Temperature for 1 s lifetime, flux: 920 K
Temperature for 1 s lifetime, formula: 920 K
Wrong temperature with Q alone: 699 K
Temperature if prefactor is 30 times larger: 830 K
Rate factor for 0.1 eV barrier error: 3.63
Vibration quantum in well: 0.207 eV
Rate factor from quantized well: 1.32
Barrier-top quantum: 0.043 eV
Rate factor from tunnelling: 1.013
Background pressure: 1e-08 Torr
Readsorption rate per empty site: 1.1e-05 1/s
Rough Si-H stretch and bend: 0.26, 0.08 eV
Rough H2 bond length: 0.074 nm
H2 rotational partition function: 5.29
Pressure factor from neglected modes: 56
ALL CHECKS PASSED
```
